# Two derivations of the beta-decay Fermi function for a point nucleus: a numerical check

```python
# Fermi function from the j=1/2 Dirac-Coulomb continuum (atomic units, point charge Z).
# psi = (P chi_kappa, i Q chi_-kappa)/r, g=P/r, f=Q/r, c=1/alpha, zeta=Z/c, W=E/c (E total),
# W^2=p^2+c^2, eta=zeta W/p, mu=zeta c/p, gamma=sqrt(1-zeta^2), T kinetic energy, x=p r.
# Claim: [g_-1^2+f_+1^2](R)/[free value at r=0] = F (1+delta1+...),
#   F = 2(1+gamma)(2pR)^(2gamma-2) exp(pi eta)|Gamma(gamma+i eta)|^2/Gamma(2gamma+1)^2,
#   delta1 = -2 zeta R[(2gamma+3)W+gamma c^2/W]/[(1+gamma)(2gamma+1)];
# the full j=1/2 density (all four radial parts) has prefactor 4 instead of 2(1+gamma).
# N is the far amplitude: P^2/(W+c)+Q^2/(W-c) -> N^2; <p1|p2> = pi W N^2 delta(p1-p2).
import numpy as np, mpmath as mp
from scipy.constants import alpha, physical_constants as pc
from scipy.integrate import solve_ivp
from sympy import Rational
from sympy.physics.quantum.cg import CG
mp.mp.dps = 30
c = mp.mpf(1/alpha)
cf = float(c)
Ha = pc['Hartree energy in eV'][0]
bohr = pc['Bohr radius'][0]*1e10

def kin(Z, T):
    tau = mp.mpf(T)/Ha/c
    W, p, z = c+tau, mp.sqrt(tau*(tau+2*c)), Z/c
    return W, p, z, mp.sqrt(1-z*z), z*W/p, z*c/p

def core(g, eta, x):
    return (2*x)**(2*g-2)*mp.exp(mp.pi*eta)*abs(mp.gamma(g+1j*eta))**2/mp.gamma(2*g+1)**2
def fermi(g, eta, x): return 2*(1+g)*core(g, eta, x)
def delta1(W, z, g, r): return -2*z*r*((2*g+3)*W+g*c*c/W)/((1+g)*(2*g+1))
def gamow(eta): return 2*mp.pi*eta/(1-mp.exp(-2*mp.pi*eta))
def amp(k, p, g, eta, mu):
    mod = (2*p)**g*mp.exp(mp.pi*eta/2)*abs(mp.gamma(g+1+1j*eta))/mp.gamma(2*g+1)
    return mod*mp.exp(0.5j*mp.arg(-(k+1j*mu)/(g+1j*eta)))
def closed(k, Z, T, r):  # Kummer solution with N=1
    W, p, z, g, eta, mu = kin(Z, T)
    phi = amp(k, p, g, eta, mu)*r**g*mp.exp(-1j*p*r)*mp.hyp1f1(g+1j*eta, 2*g+1, 2j*p*r)
    return mp.sqrt(W+c)*phi.real, mp.sqrt(W-c)*phi.imag

cgs = {}
def chi(k, m2, th, ph):  # spinor harmonic, m = m2/2
    l = k if k > 0 else -k-1
    out = []
    for s2 in (1, -1):
        ml = (m2-s2)//2
        if abs(ml) > l:
            out.append(mp.mpc(0)); continue
        if (k, m2, s2) not in cgs:
            cgs[k, m2, s2] = mp.mpf(str(CG(l, ml, Rational(1, 2), Rational(s2, 2),
                Rational(2*abs(k)-1, 2), Rational(m2, 2)).doit().evalf(30)))
        out.append(cgs[k, m2, s2]*mp.spherharm(l, ml, th, ph))
    return mp.matrix(out)

# sphere averages: only chi_-1 survives
nodes, wts = np.polynomial.legendre.leggauss(4)
for k in (-1, 1, -2, 2):
    for m2 in range(-(2*abs(k)-1), 2*abs(k), 2):
        av = mp.matrix([0, 0])
        for t, w in zip(nodes, wts):
            for n in range(6):
                av += chi(k, m2, mp.acos(float(t)), 2*mp.pi*n/6)*(float(w)/12)
        assert abs(mp.norm(av)**2-(1/(4*mp.pi) if k == -1 else 0)) < 1e-12

# four-component Dirac-Coulomb operator by finite differences on the Kummer solution
sig = [mp.matrix([[0, 1], [1, 0]]), mp.matrix([[0, -1j], [1j, 0]]), mp.matrix([[1, 0], [0, -1]])]
def psi(k, m2, Z, T, v):
    r = mp.sqrt(sum(a*a for a in v)); th, ph = mp.acos(v[2]/r), mp.atan2(v[1], v[0])
    P, Q = closed(k, Z, T, r)
    return chi(k, m2, th, ph)*(P/r), chi(-k, m2, th, ph)*(1j*Q/r)
err_dirac = 0
W, p = kin(81, 3e5)[:2]
v = [mp.mpf(a)/p for a in (0.3, -0.5, 0.7)]; r = mp.sqrt(sum(a*a for a in v)); h = 1e-9/p
for k in (-1, 1):
    for m2 in (1, -1):
        up, lo = psi(k, m2, 81, 3e5, v)
        ru, rl = up*(c*c-81/r-c*W), lo*(-c*c-81/r-c*W)
        for a in range(3):
            vp, vm = list(v), list(v); vp[a] += h; vm[a] -= h
            (u1, l1), (u0, l0) = psi(k, m2, 81, 3e5, vp), psi(k, m2, 81, 3e5, vm)
            ru += sig[a]*(l1-l0)*(-1j*c/(2*h)); rl += sig[a]*(u1-u0)*(-1j*c/(2*h))
        err_dirac = max(err_dirac, (mp.norm(ru)+mp.norm(rl))/(c*W*(mp.norm(up)+mp.norm(lo))))
assert err_dirac < 1e-10

# direct integration of the radial equations from an arbitrary start, all cases together
table = [2e4, 1e5, 5e5, 1e6]
cases = [(47, T) for T in table]+[(0, 3e5), (34, 2e6), (70, 2e5), (81, 2e4), (-47, 5e5), (-47, 5e4)]
n = len(cases)
K = [kin(*cs) for cs in cases]
Wa, pa, za = (np.tile([float(q[i]) for q in K], 2) for i in range(3))
ka = np.repeat([-1.0, 1.0], n)
bp, bm = (Wa+cf)/pa, (Wa-cf)/pa
def rhs(x, y):
    P, Q = y[:2*n], y[2*n:]
    return np.concatenate((-ka*P/x+(bp+za/x)*Q, ka*Q/x-(bm+za/x)*P))
inner = solve_ivp(lambda t, y: np.exp(t)*rhs(np.exp(t), y), (np.log(1e-20), 0.0), np.ones(4*n),
                  method='DOP853', rtol=1e-12, atol=1e-30, dense_output=True)
yend = inner.y[:, -1]; scale = np.hypot(yend[:2*n], yend[2*n:])
grid = np.linspace(0, 1, 1201)
xs = np.concatenate(([3.0, 10.0], 300+60*grid, 600+120*grid))
outer = solve_ivp(rhs, (1.0, 720.0), yend/np.tile(scale, 2), method='DOP853',
                  rtol=1e-11, atol=1e-13, t_eval=xs)
assert inner.success and outer.success
mod2 = outer.y[:2*n]**2/(Wa+cf)[:, None]+outer.y[2*n:]**2/(Wa-cf)[:, None]
win = np.sin(np.pi*grid)**4; win /= win.sum()
N = np.sqrt((4*(mod2[:, 1203:]@win)-mod2[:, 2:1203]@win)/3)  # removes the 1/x^2 drift
def near(i, x):  # P_-1, Q_-1, P_+1, Q_+1 at N=1
    y = inner.sol(np.log(float(x)))/np.tile(scale*N, 2)
    return y[i], y[2*n+i], y[n+i], y[3*n+i]
def F_ode(i, x):
    a = near(i, x)
    return (a[0]**2+a[3]**2)/(2*Wa[i]*float(x)**2)
err_F = err_parts = err_closed = err_d1 = 0
x0, x1 = 1e-9, 1e-4
for i, (Z, T) in enumerate(cases):
    W, p, z, g, eta, mu = K[i]
    Pm, Qm, Pp, Qp = near(i, x0)
    S = 4*x0**2*core(g, eta, x0)
    err_F = max(err_F, abs(F_ode(i, x0)/fermi(g, eta, x0)-1))
    full = (Pm**2+Qm**2+Pp**2+Qp**2)/(2*W*x0**2)
    err_parts = max(err_parts, abs(full/(4*core(g, eta, x0))-1),
        abs(Pm**2/(S*(1+g)*(W+g*c)/2)-1), abs(Qp**2/(S*(1+g)*(W-g*c)/2)-1),
        abs(Qm**2/Pm**2-(1-g)/(1+g)), abs(Pp**2/Qp**2-(1-g)/(1+g)))
    slope = (F_ode(i, x1)/fermi(g, eta, x1))/(F_ode(i, x0)/fermi(g, eta, x0))-1
    pred = delta1(W, z, g, x1/p)
    assert abs(slope-pred) < 2e-3*abs(pred)+x1**2  # second-order terms remain
    if Z: err_d1 = max(err_d1, abs(slope/pred-1))
    for k, j in ((-1, i), (1, n+i)):
        sgn = mp.sign(closed(k, Z, T, x0/p)[0 if k < 0 else 1]*(Pm if k < 0 else Qp))
        for col in (0, 1):
            P, Q = closed(k, Z, T, xs[col]/p)
            err_closed = max(err_closed, abs(sgn*P-outer.y[j, col]/N[j])/mp.sqrt(W+c),
                             abs(sgn*Q-outer.y[2*n+j, col]/N[j])/mp.sqrt(W-c))
assert err_F < 1e-5 and err_parts < 1e-5 and err_closed < 1e-5

# free l=0 local density of states against the plane-wave state count
i0 = cases.index((0, 3e5)); W, p = K[i0][:2]
count = lambda T: 2*(4*mp.pi/3)*kin(0, T)[1]**3/(2*mp.pi)**3
dos = (count(3e5+1)-count(3e5-1))/2*Ha
assert abs(F_ode(i0, x0)*2*W*p*p/(mp.pi*p*c)*2/(4*mp.pi)/dos-1) < 1e-5

# delta normalisation: norm of a Gaussian packet = pi N^2 int a^2 W dp
p0 = float(kin(81, 3e5)[1]); ps = p0*np.linspace(0.4, 1.6, 61); dp = ps[1]-ps[0]
Ws = np.sqrt(ps**2+cf**2); aw = np.exp(-(ps-p0)**2/(2*(0.1*p0)**2))
zf = 81/cf; gf = np.sqrt(1-zf**2); r0 = 1e-10/p0; err_pack = 0
for k in (-1, 1):
    A0 = np.array([complex(amp(k, mp.mpf(float(q)), gf, float(zf*w/q), float(zf*cf/q)))
                   for q, w in zip(ps, Ws)])*r0**gf
    A0 = A0*np.sign(A0.real if k < 0 else A0.imag)
    def packet(t, y):
        r = np.exp(t); P, Q = y[:61], y[61:122]
        return np.concatenate((-k*P+((Ws+cf)*r+zf)*Q, k*Q-((Ws-cf)*r+zf)*P,
                               [r*dp*dp*((aw@P)**2+(aw@Q)**2)]))
    s = solve_ivp(packet, (np.log(r0), np.log(100/p0)), np.concatenate(
        (np.sqrt(Ws+cf)*A0.real, np.sqrt(Ws-cf)*A0.imag, [0.0])), method='DOP853', rtol=1e-10, atol=1e-20)
    assert s.success
    err_pack = max(err_pack, abs(s.y[-1, -1]/(np.pi*dp*np.sum(aw**2*Ws))-1))
assert err_pack < 1e-6

# limits: Schroedinger Coulomb wave at the origin, and slow electrons
for eta in (mp.mpf('1.3'), mp.mpf('-0.7')):
    schr = (mp.coulombf(0, -eta, mp.mpf('1e-9'))/mp.mpf('1e-9'))**2
    assert abs(fermi(mp.sqrt(1-mp.mpf('1e-12')), eta, mp.mpf('0.01'))/schr-1) < 1e-7
    assert abs(gamow(eta)/schr-1) < 1e-7
Z, A, r_0, T = 47, 109, 1.2e-5, 5e5
R = r_0*A**(1/3)/bohr
W, p, z, g, eta, mu = kin(Z, 1.0)
slow = fermi(g, eta, p*R)/(4*mp.pi*(1+g)*eta*(2*Z*R)**(2*g-2)/mp.gamma(2*g+1)**2)
assert abs(slow-1) < 1e-4

# worked example: electron leaving a bare Ag nucleus
def show(label, val, unit='(pure number)'): print(f"{label} = {float(val):.6g} {unit}")
i = cases.index((Z, T)); W, p, z, g, eta, mu = K[i]; x = p*R; F = fermi(g, eta, x)
exact = (closed(-1, Z, T, R)[0]**2+closed(1, Z, T, R)[1]**2)/(2*W*x*x)
assert abs(F_ode(i, x)/exact-1) < 1e-5
show("c=1/alpha", c, "a.u."); show("mc^2", c*c*Ha, "eV"); show("Z", Z); show("A", A)
show("r0", r_0, "angstrom"); show("R", R*bohr, "angstrom"); show("T", T, "eV")
show("E total", c*W*Ha, "eV"); show("pc", p*c*Ha, "eV"); show("p/hbar", p/bohr, "1/angstrom")
show("v/c", p/W); show("zeta", z); show("gamma", g); show("eta", eta); show("mu", mu)
show("pR", x); show("zeta W R", z*W*R); show("2gamma-2", 2*g-2)
show("2(1+gamma)", 2*(1+g)); show("(2pR)^(2gamma-2)", (2*x)**(2*g-2))
show("exp(pi eta)", mp.exp(mp.pi*eta)); show("|Gamma(gamma+i eta)|^2", abs(mp.gamma(g+1j*eta))**2)
show("Gamma(2gamma+1)", mp.gamma(2*g+1)); show("F, prefactor 2(1+gamma)", F)
show("F, prefactor 4 (full density)", 4*core(g, eta, x)); show("2/(1+gamma)", 2/(1+g))
show("(1-gamma)/(1+gamma)", (1-g)/(1+g))
show("share of g_-1^2 in F", (W+g*c)/(2*W)); show("share of f_+1^2 in F", (W-g*c)/(2*W))
show("Schroedinger 2 pi eta/(1-exp(-2 pi eta))", gamow(eta)); show("F/Schroedinger", F/gamow(eta))
show("delta1", delta1(W, z, g, R)); show("F(1+delta1)", F*(1+delta1(W, z, g, R)))
show("unexpanded at R, Kummer", exact); show("unexpanded at R, integrated", F_ode(i, x))
show("unexpanded/F - 1", exact/F-1); show("F(2R)/F(R)", fermi(g, eta, 2*x)/F)
show("positron F", fermi(g, -eta, x))
show("positron unexpanded at R, integrated", F_ode(cases.index((-Z, T)), x))
print("T(eV)  eta  pR  F  F_prefactor4  Schroedinger  delta1  unexpanded")
for j, Tj in enumerate(table):
    W, p, z, g, eta, mu = K[j]
    row = (Tj, eta, p*R, fermi(g, eta, p*R), 4*core(g, eta, p*R), gamow(eta),
           delta1(W, z, g, R), F_ode(j, p*R))
    print("  ".join(f"{float(a):.5g}" for a in row))
show("F / slow-electron limit at T=1 eV", slow)
for name, e in (("Dirac operator residual", err_dirac), ("F vs integration", err_F),
                ("components and prefactor 4", err_parts), ("Kummer vs integration", err_closed),
                ("delta1 vs integration", err_d1), ("packet norm", err_pack)):
    print(f"max relative error, {name} = {float(e):.1e}")
print("verified")
```

Output:

```
c=1/alpha = 137.036 a.u.
mc^2 = 510999 eV
Z = 47 (pure number)
A = 109 (pure number)
r0 = 1.2e-05 angstrom
R = 5.73223e-05 angstrom
T = 500000 eV
E total = 1.011e+06 eV
pc = 872353 eV
p/hbar = 442.085 1/angstrom
v/c = 0.862862 (pure number)
zeta = 0.342976 (pure number)
gamma = 0.939344 (pure number)
eta = 0.397486 (pure number)
mu = 0.200905 (pure number)
pR = 0.0253413 (pure number)
zeta W R = 0.0100728 (pure number)
2gamma-2 = -0.121311 (pure number)
2(1+gamma) = 3.87869 (pure number)
(2pR)^(2gamma-2) = 1.43587 (pure number)
exp(pi eta) = 3.48595 (pure number)
|Gamma(gamma+i eta)|^2 = 0.824275 (pure number)
Gamma(2gamma+1) = 1.79348 (pure number)
F, prefactor 2(1+gamma) = 4.97509 (pure number)
F, prefactor 4 (full density) = 5.1307 (pure number)
2/(1+gamma) = 1.03128 (pure number)
(1-gamma)/(1+gamma) = 0.0312764 (pure number)
share of g_-1^2 in F = 0.737391 (pure number)
share of f_+1^2 in F = 0.262609 (pure number)
Schroedinger 2 pi eta/(1-exp(-2 pi eta)) = 2.72143 (pure number)
F/Schroedinger = 1.82812 (pure number)
delta1 = -0.0184709 (pure number)
F(1+delta1) = 4.8832 (pure number)
unexpanded at R, Kummer = 4.88283 (pure number)
unexpanded at R, integrated = 4.88283 (pure number)
unexpanded/F - 1 = -0.0185457 (pure number)
F(2R)/F(R) = 0.919352 (pure number)
positron F = 0.409412 (pure number)
positron unexpanded at R, integrated = 0.416941 (pure number)
T(eV)  eta  pR  F  F_prefactor4  Schroedinger  delta1  unexpanded
20000  1.2616  0.0041936  16.507  17.023  7.9295  -0.010895  16.328
1e+05  0.62562  0.0097305  8.0359  8.2872  4.0096  -0.012072  7.9391
5e+05  0.39749  0.025341  4.9751  5.1307  2.7214  -0.018471  4.8828
1e+06  0.36445  0.041307  4.4036  4.5413  2.5479  -0.026891  4.284
F / slow-electron limit at T=1 eV = 0.999999 (pure number)
max relative error, Dirac operator residual = 1.1e-18
max relative error, F vs integration = 5.8e-08
max relative error, components and prefactor 4 = 5.8e-08
max relative error, Kummer vs integration = 2.4e-08
max relative error, delta1 vs integration = 2.1e-04
max relative error, packet norm = 5.0e-11
verified
```
